# Why metallic few-layer WTe2 can keep a switchable vertical polarization

## A conducting sheet that responds to a vertical field

A WTe2 flake two or three layers thick, sealed between sheets of hexagonal boron nitride (hBN), carries current along its plane. Gates above and below it can nevertheless reverse a dipole that points out of the plane. In a bulk metal mobile charge would cancel an applied field within a short distance, so the field would have no polar interior to act on. How does the thin stack escape this?

Three conditions work together. The stacking must supply a polar structure with two equivalent orientations. The carriers must be unable to leave the stack vertically. The stack must also be thin, so that moving charge from one layer to another still leaves a field across most of its interfaces. In the model below, with non-interacting carriers and a separately assumed bound polarization, metallicity is not the source of the polarity; it weakens it.

## Two stackings with opposite dipoles

Treat a single WTe2 sheet, $L$, as centrosymmetric: inversion $I$ leaves it unchanged. Its neighbour is turned by $180^\circ$ about the vertical axis, $L'=CL$. The product $M=CI$ takes $(x,y,z)$ to $(x,y,-z)$, so it is a horizontal mirror. It exchanges the two kinds of sheet: $ML=C(IL)=L'$, and $ML'=CICL=C^2IL=L$, because $C$ and $I$ commute.

Put $L$ at the bottom at in-plane position 0, and $L'$ on top at position $\mathbf r$. The mirror sends the bottom sheet to a top sheet $L'$ at 0, and the top sheet to a bottom sheet $L$ at $\mathbf r$. The result is the same kind of bilayer with slide $0-\mathbf r=-\mathbf r$. A mirror reverses the vertical dipole, hence

$$P(-\mathbf r)=-P(\mathbf r).$$

Sliding one layer from $\mathbf r$ to $-\mathbf r$ therefore reverses the polarization without moving atoms through a layer.

In a trilayer $L,L',L$ with the middle sheet displaced by $\mathbf r$, the mirror followed by $C$ gives the same stack with the middle sheet at $-\mathbf r$. Since $C$ leaves vertical components alone, the dipole again reverses.

The rotation matters. For two unrotated sheets, inversion returns a bilayer with the same slide $\mathbf r$ but the opposite dipole, so $P=0$.

## Metallic along the plane, closed across it

A direct current needs carriers that can keep moving. A uniform in-plane vector potential $A$ shifts the momentum of each carrier by an amount proportional to $A$. For a parabolic band of density $n$ and mass $m$ the energy per area rises by $ne^2A^2/2m$. This nonzero curvature is the Drude weight of a metal.

A vertical vector potential multiplies each interlayer hopping by a phase. In a stack with open ends these phases can be absorbed, one layer after another, into the definition of the layer orbitals. The energy does not change, and the vertical Drude weight is zero.

A small model shows the difference. Take seven spinless electrons on three coupled 21-site rings, with in-plane hopping 1 and interlayer hopping 2. The energy curvature is 11.62 for an in-plane phase and $1.4\times10^{-8}$, numerically zero, for a vertical one. Joining the top layer to the bottom layer, which provides a closed vertical path, raises the latter to 28.00.

The stack can thus be a metal in the plane while its vertical dipole remains well defined: it is a neutral charge distribution of finite thickness. Vertical charge motion is limited to a redistribution between layers, and the next question is how large that is.

## How far confined carriers can shift

Consider a bilayer semimetal with equal electron and hole densities, $n=p$. Let $u$ be the electron energy in the top layer minus that in the bottom layer, and $t$ the interlayer hopping. At each in-plane momentum the layer part of the Hamiltonian is

$$H_\perp=\begin{pmatrix}u/2&t\\t&-u/2\end{pmatrix},\qquad \epsilon_\pm=\pm R,\quad R=\sqrt{t^2+u^2/4}.$$

Let $w$ be the top-layer weight minus the bottom-layer weight of a state. Since $\partial H_\perp/\partial u$ is half the operator that measures $w$, we have $w_\pm/2=\partial\epsilon_\pm/\partial u=\pm u/4R$, or $w_\pm=\pm u/2R$.

If electrons occupy only the lower subband, they contribute $-nu/2R$ to $n_{\rm top}-n_{\rm bottom}$. Holes are electrons missing from the upper subband of the valence pair, where $w=+u/2R$, so they contribute $-pu/2R$. Completely filled pairs contribute nothing because $w_++w_-=0$. For $|u|\ll2t$,

$$n_{\rm top}-n_{\rm bottom}=-\chi u,\qquad \chi=\frac{n+p}{2t}.$$

If both subbands of each carrier type are occupied, their populations differ by $2Rg$, where $g$ is the density of states per subband and carrier type. Each type then contributes $-(2Rg)(u/2R)=-gu$, and $\chi=2g$.

With $E_F$ measured from the first subband edge, $n=p=gE_F$ while one subband is occupied. At zero temperature and small $u$ both cases are contained in

$$\chi=2g\,\min\!\left(\frac{E_F}{2t},1\right).$$

This is the effect of confinement. When $E_F<2t$ there is a Fermi surface in the plane, but a vertical field must mix subbands separated by $2t$. The vertical response is then that of a polarizable object, weaker than the density of states alone would allow.

For an elliptical pocket with masses $m_x,m_y$, the Fermi ellipse has area $2\pi E_F\sqrt{m_xm_y}/\hbar^2$. Multiplying by the spin and pocket degeneracy $\nu$ and dividing by $(2\pi)^2E_F$ gives $g=\nu\sqrt{m_xm_y}/(2\pi\hbar^2)$. In this model mass anisotropy enters through this average alone.

## Incomplete screening of the dipole

Take $z$ upward and $e>0$. The layers are separated by $d$, and the gap has background permittivity $\varepsilon=\varepsilon_0\varepsilon_b$. A bound polarization $sP_b$, with $s=\pm1$ for the two stackings, represents the polar structure without mobile carriers. This division into bound and mobile charge is a modelling choice.

Let $D$ be the displacement outside the stack and $\sigma$ the mobile charge per area on the top layer, with $-\sigma$ on the bottom. Crossing the top layer, Gauss's law gives

$$D-\sigma=\varepsilon E+sP_b .$$

The electrostatic potential falls by $Ed$ from bottom to top, so the electron energy rises by $u=eEd$. Charge conservation gives $\sigma=-e(n_{\rm top}-n_{\rm bottom})/2=e\chi u/2=e^2\chi dE/2$. Substituting,

$$E=\frac{D-sP_b}{\varepsilon S},\qquad S=1+\frac{e^2\chi d}{2\varepsilon}.$$

The total dipole per area contains mobile, bound and background parts:

$$p=d\,[\sigma+sP_b+(\varepsilon-\varepsilon_0)E]=d\,(D-\varepsilon_0E),$$

where the second form uses Gauss's law. At $D=0$,

$$p=s\,p_s,\qquad p_s=\frac{P_bd}{\varepsilon_bS}.$$

Because $S$ is positive and finite, these carriers reduce the dipole but neither remove nor reverse it. The potential step across the stack has magnitude $|E|d=p_s/\varepsilon_0$.

## The gate still has something to push on

A surviving dipole is not enough; the gate must also favour one stacking over the other. At fixed $D$, the energy per area is the field energy $d\varepsilon E^2/2$ plus the electronic cost $K$ of moving charge. In linear response $u=2\sigma/(e\chi)$, so

$$K=\int_0^\sigma\frac{u}{e}\,d\sigma'=\frac{\sigma^2}{e^2\chi}=\frac{e^2\chi d^2E^2}{4}=\frac{d\varepsilon}{2}(S-1)E^2.$$

Adding the field energy and inserting $E$,

$$F_s=\frac{d\varepsilon S E^2}{2}=\frac{d(D-sP_b)^2}{2\varepsilon S}.$$

The squares of $D$ and $P_b$ cancel between the two stackings, leaving

$$F_+-F_-=-\frac{2DP_bd}{\varepsilon S}=-\frac{2p_sD}{\varepsilon_0}.$$

Screening therefore weakens the switching force by the same factor $S$ as the dipole. This is a thermodynamic preference. Whether the layers actually slide depends also on the sliding barrier and on domain-wall motion, which are not calculated here.

## Numbers in the bilayer regime

The inputs are rough values: $d=0.70$ nm, $\varepsilon_b=5$, $t=50$ meV, masses 0.25 and 0.40 of the free-electron mass, $\nu=4$, and $n=p=5\times10^{12}$ cm$^{-2}$. They give $g=2.64\times10^{14}$ eV$^{-1}$cm$^{-2}$ and $E_F=18.9$ meV, well below $2t=100$ meV. One subband of each type is occupied, and

$$\chi=\frac{10^{13}\ \mathrm{cm^{-2}}}{0.100\ \mathrm{eV}}=1.0\times10^{14}\ \mathrm{eV^{-1}cm^{-2}},\qquad S=1+1.27=2.27.$$

With an assumed mobility of 500 cm$^2$/Vs for both carriers, the sheet resistance is about 1250 ohm per square. The conductance, about $21\,e^2/h$, is that of a metallic sheet.

The bound polarization is set to 0.40 µC/cm$^2$. Without mobile carriers the background reduces it to $0.40/5=0.080$ µC/cm$^2$. The carriers reduce it further:

$$\frac{p_s}{d}=\frac{0.40}{5\times2.27}=0.035\ \mathrm{\mu C/cm^2}.$$

The corresponding potential step is 28 mV.

Bringing the second subbands to the point where they begin to fill, with the other inputs fixed, would require $n=p=g(2t)\approx2.6\times10^{13}$ cm$^{-2}$. Then $S=7.7$ and the polarization is 0.010 µC/cm$^2$. Within this low-temperature, linear bilayer model, adding further carriers to the same subbands does not lower it more.

An hBN field of 0.50 MV/cm, with relative permittivity 3.3, gives $D/\varepsilon_0=1.65$ MV/cm. With $p_s=0.247$ pC/m, the energy difference between the stackings is

$$2(0.247\times10^{-12})(1.65\times10^8)\ \mathrm{J/m^2}=0.51\ \mathrm{meV/nm^2}.$$

The self-consistent nonlinear solution at 5 K gives 0.49 meV/nm$^2$. With this 5 K value, an area of about 53 nm$^2$ has a switching energy equal to the thermal energy at 300 K. Stronger screening at 300 K lowers the switching energy to 0.40 meV/nm$^2$ and raises that area to about 65 nm$^2$. This is an energy scale, not the size of a critical nucleus.

The nonlinear polarization at 5 K is 0.034 µC/cm$^2$, 3% below the linear value. The built-in step $u\approx27$ meV raises $R$ from 50 to about 52 meV. This increases the band overlap, and so the carrier density, by about 9.5%, while the response per carrier falls by about 3.5%. The net effect is slightly stronger screening.

At 300 K, with the zero-field band overlap held fixed, thermal excitation raises each carrier density to $8.0\times10^{12}$ cm$^{-2}$. The polarization falls to 0.028 µC/cm$^2$, 19% below its 5 K value. Any temperature dependence of the structure itself is left out.

## Why thickness works against switching

For $N$ layers there is a tractable strong-screening limit, in which every subband is occupied. Let $n_j$ be the electron density minus the hole density on layer $j$. Raising the layer energy removes electrons and adds holes, each at the rate $g$, so the two types together act as one density of states per layer, $g_L=2g$. Energies are measured from midway between the electron and hole band edges of an uncoupled layer, which removes a constant from $n_j$. Let $\psi_{aj}$ be the amplitude of subband $a$ on layer $j$, and $U_j$ the layer energy. Completeness of the subband states gives

$$n_j=\sum_a|\psi_{aj}|^2g_L(\mu-\epsilon_a)=g_L(\mu-H_{jj})=g_L(\mu-U_j).$$

The hopping drops out because it has no diagonal element. Let $E_i$ be the part of the field in gap $i$ caused by $D$, and $\rho_i$ the charge on layer $i$. Gauss's law gives $\varepsilon(E_i-E_{i-1})=\rho_i$, while $\rho_{i+1}-\rho_i=eg_L(U_{i+1}-U_i)=e^2g_LdE_i$. Subtracting the Gauss equations of neighbouring layers,

$$E_{i+1}-2E_i+E_{i-1}=\frac{e^2g_Ld}{\varepsilon}E_i .$$

Continuity of $D$ outside the stack is expressed by $E_0=E_N=D/\varepsilon$. The symmetric solution is

$$E_i=\frac D\varepsilon f_i,\quad f_i=\frac{\cosh[\alpha(i-N/2)]}{\cosh(\alpha N/2)},\quad 2(\cosh\alpha-1)=\frac{e^2g_Ld}{\varepsilon}.$$

Suppose all gaps carry the same bound polarization $sP_b$ and reverse together. At equilibrium, changing this polarization by $dP'$ changes the energy by $-d\sum_iE_i^{\rm tot}\,dP'$. Integrate from $-P_b$ to $P_b$. The field produced by $P'$ is odd and cancels, leaving $F_+-F_-=-(2P_bDd/\varepsilon)\sum_if_i$. Multiplying the sum by $2\sinh(\alpha/2)$ makes it telescope:

$$\sum_{i=1}^{N-1}f_i=\frac{\sinh[\alpha(N-1)/2]}{\sinh(\alpha/2)\cosh(\alpha N/2)}\;\xrightarrow{N\to\infty}\;\frac{2}{e^\alpha-1}.$$

For the example's $g$, $d$ and $\varepsilon_b$, $e^\alpha=15.3$. The sum is 0.130 for two layers and 0.140 for both five and ten. Per interface it falls from 0.130 to 0.035 and then 0.016. The gate acts almost entirely on the outermost gaps: in the middle of ten layers the field fraction is $2.4\times10^{-6}$. If the cost of sliding grows with the number of interfaces, a thick stack becomes hard to switch as a whole.

These are limiting values, not predictions for five or ten layers of WTe2 at the example's density. If the whole stack keeps the example's sheet density, $5\times10^{12}$ cm$^{-2}$ of each carrier, the nonlinear 5 K model gives a slower fall per interface, from 0.43 for two layers to 0.20 for seven. If the sheet density instead grows in proportion to the number of layers, the seven-layer value is 0.11. These values are the switching energy divided by $2P_bDd/\varepsilon$ and by the number of interfaces, with the densities set at zero field, before the built-in potential raises the band overlap. Holding $5\times10^{12}$ cm$^{-2}$ fixed in the polar stack itself gives 0.45 and 0.22 instead. In these cases the sum over interfaces still grows over this range. That depends on the assumed density: if the band edges of each layer are held fixed, the seven-layer density reaches $2.9\times10^{13}$ cm$^{-2}$, the value per interface is 0.08, and the sum stays between 0.42 and 0.49 from two to seven layers. Confinement also weakens with thickness. The lowest subband gap falls from 100 meV for two layers to 17.4 meV for eight. At a fixed $E_F$ of 18.9 meV and with all layers at the same potential, the second subband starts to fill at eight layers, though the six above it remain empty. The built-in potential of the polar stack moves this onset to seven layers.

## Reading the result for real devices

Measured polarizations in few-layer WTe2 are roughly a few hundredths of a µC/cm$^2$. The bound polarization was chosen to reach that size, so the agreement is not a prediction. Real electron and hole pockets are unequal and shaped by spin–orbit coupling, and density and mobility vary between samples. Bilayers near neutrality can also conduct poorly at low temperature. The carrier response is also uncertain, and it matters a great deal. With the bound polarization and background fixed, moving it from zero to the strong-screening limit changes the net value from 0.080 to 0.010 µC/cm$^2$.

Three practical points follow under the stated conditions.

- **Insulate both faces.** For a 10 nm hBN barrier of height 2.5 eV and effective mass 0.5, the estimated tunnelling probability is about $10^{-47}$ at the example field, which is a tenth of a rough 5 MV/cm breakdown field. Defects can leak far more. A conducting vertical contact breaks the assumption of fixed stack charge.
- **Separate field from doping.** Drive the two gates so that $D$ changes while the net carrier density stays fixed. In this model a gate changes $n-p$ while the screening follows $n+p$, so at 5 K $S$ is unchanged until one pocket empties, at a net density of about $10^{13}$ cm$^{-2}$. Beyond that, and more gradually at 300 K, where $1.5\times10^{13}$ cm$^{-2}$ lowers the switching energy by 10%, a change in screening is mixed with the switching force. Unequal real pockets need not show this plateau.
- **Favour few layers and modest carrier density.** With the structure and other parameters held fixed, lower density strengthens both the dipole and the gate's hold on it, as long as one subband of each type is occupied. The density that counts is $n+p$, which the band overlap sets; in this model a gate cannot bring it below its value at neutrality. The price is lower in-plane conductance.

The remaining computed values are in the numerical output below.

## Table of computed values

```
Layer spacing: 0.70 nm; background permittivity: 5.0
Interlayer hopping t: 50 meV; splitting 2t: 100 meV
Masses: 0.25, 0.40; density-of-states mass: 0.316 m_e
Spin-pocket degeneracy: 4
Electron density = hole density: 5.00e+12 cm^-2
Density of states g: 2.642e+14 eV^-1 cm^-2
Fermi energy: 18.9 meV
Mobility: 500 cm2/Vs
Sheet resistance: 1248 ohm per square
Sheet conductance: 20.7 e^2/h
Test cluster Drude stiffness, in plane: 11.62 hopping units
Same, vertical open stack: 1.4e-08 hopping units
Same, vertical closed ring: 28.00 hopping units
Interlayer response chi: 1.000e+14 eV^-1 cm^-2
Strong-screening response 2g: 5.284e+14 eV^-1 cm^-2
Screening factor S: 2.267
Strong-screening factor: 7.693
Bound polarization: 0.400 uC/cm2
Net polarization, no carriers: 0.0800 uC/cm2
Net polarization, linear: 0.0353 uC/cm2
Net polarization, full 5 K: 0.0342 uC/cm2
Net polarization, full 300 K: 0.0277 uC/cm2
Net polarization, strong screening: 0.0104 uC/cm2
Carriers of each type at 300 K, u = 0: 7.97e+12 cm^-2
Linear dipole per area: 0.247 pC/m
Potential step, linear: 27.9 mV
Potential step, full 5 K: 27.0 mV
hBN field: 0.50 MV/cm; hBN permittivity: 3.3
External field D/eps0: 1.65 MV/cm
Displacement D: 0.1461 uC/cm2
Switching energy, linear: 0.509 meV/nm2
Switching energy, full 5 K: 0.492 meV/nm2
Area with switching energy kT at 300 K: 53 nm2
Strong-screening decay per layer exp(alpha): 15.32
N=2: middle field 1.30e-01, force sum 0.1300, per interface 0.1300 (fractions)
N=3: middle field 6.95e-02, force sum 0.1390, per interface 0.0695 (fractions)
N=5: middle field 4.54e-03, force sum 0.1397, per interface 0.0349 (fractions)
N=10: middle field 2.37e-06, force sum 0.1397, per interface 0.0155 (fractions)
Force sum, thick limit: 0.1397 (fraction)
Lowest subband gap, N=2: 100.0 meV
Lowest subband gap, N=4: 50.0 meV
Lowest subband gap, N=8: 17.4 meV
Second subband fills at same Fermi energy from N = 8 layers
hBN: 10 nm, barrier 2.5 eV, mass 0.5 m_e
hBN tunnelling probability: 10^(-47)
Rough hBN breakdown: 5 MV/cm; field/breakdown: 0.10
```
